# Multilevel sample allocation for force-field, GGA and hybrid energy averages: test program

```python
# Multilevel allocation. Levels: E0 force field, E1 GGA, E2 hybrid; corrections
# Y0=E0, Y1=E1-E0, Y2=E2-E1 with variances V_l and cost per sample C_l.
# Under test: for independent batches Var = sum V_l/N_l; at Var = eps^2 the least
# cost is S^2/eps^2, S = sum sqrt(V_l C_l), at N_l = sqrt(V_l/C_l) S/eps^2; also
# rounding, misjudged V, break-even GGA cost, nested batches (W_l), correlated
# chains (inefficiency g, stride m), reweighting to each level's own ensemble
# (w_l=p_l/p0, psi_l=w_l(E_l-mu_l), bias -b_l/N, b_l=<w_l^2(E_l-mu_l)>_0).
# Example: Li2 bond length r, p_l ~ r^2 exp(-E_l/kT) on [ra,rb]; energies in meV.
import numpy as np
from numpy.polynomial import Chebyshev
from scipy import constants as sc
from scipy.optimize import minimize, minimize_scalar, curve_fit, brentq
from scipy.signal import lfilter
from scipy.special import ndtr
from scipy.integrate import cumulative_trapezoid
from pyscf import gto, scf, dft, lib
lib.num_threads(1)
scf.hf.MUTE_CHKFILE = True
rng = np.random.default_rng(12345)
HA = sc.physical_constants['Hartree energy in eV'][0]*1e3
KJ = sc.e*sc.N_A*1e-6
T, ra, rb, eps, rho = 500.0, 2.0, 4.0, 1.0, 0.9
kT = sc.k*T/sc.e*1e3
c = np.array([1.0, 100.0, 1000.0]); C = np.cumsum(c)
fmt = lambda a, f='%.4g': ' '.join(f % x for x in a)

def energies(r):
    mol = gto.M(atom=f'Li 0 0 0; Li 0 0 {r}', basis='def2-svp', verbose=0)
    hf = scf.RHF(mol); hf.conv_tol = 1e-10
    out = [hf.kernel()]; assert hf.converged
    dm, grids = hf.make_rdm1(), None
    for xc in ('PBE', 'PBE0'):
        mf = dft.RKS(mol, xc=xc); mf.conv_tol = 1e-10; mf.grids.level = 3
        if grids is not None: mf.grids = grids
        out.append(mf.kernel(dm0=dm)); assert mf.converged
        dm, grids = mf.make_rdm1(), mf.grids
    return np.array(out)*HA

nodes = (ra+rb)/2 + (rb-ra)/2*np.cos(np.pi*(np.arange(10)+0.5)/10)
En = np.array([energies(r) for r in nodes])
raw = [Chebyshev.fit(nodes, En[:, k], 9, domain=[ra, rb]) for k in (1, 2)]
dev = 0.0
for r in (2.55, 3.0):
    direct = energies(r)
    dev = max(dev, abs(raw[0](r)-direct[1]), abs(raw[1](r)-direct[2]))
assert dev < 0.2                      # meV, interpolation plus grid noise
mins = [minimize_scalar(p, bounds=(2.3, 3.4), method='bounded', options={'xatol': 1e-8}) for p in raw]
morse = lambda r, D, a, r0, e: D*(1-np.exp(-a*(r-r0)))**2 + e
ehf = En[:, 0]-En[:, 0].min()
par = curve_fit(morse, nodes, ehf, p0=[1200, 0.8, 2.8, 0], maxfev=20000)[0]
E = [lambda r: morse(r, par[0], par[1], par[2], 0.0), raw[0]-mins[0].fun, raw[1]-mins[1].fun]
print(f'T = {T:.0f} K, kT = {kT:.3f} meV, r in [{ra}, {rb}] A, eps = {eps} meV')
print(f'max off-node interpolation error = {dev:.4f} meV')
print(f'Morse fit to RHF: D = {par[0]:.1f} meV, a = {par[1]:.4f} 1/A, r0 = {par[2]:.4f} A')
print(f'Morse fit rms residual = {np.std(morse(nodes, *par)-ehf):.2f} meV')
for n, m, p in zip(('PBE', 'PBE0'), mins, raw):
    print(f'{n}: re = {m.x:.4f} A, Emin = {m.fun/HA:.6f} Ha, k = {p.deriv(2)(m.x):.1f} meV/A^2')
print('model costs c =', fmt(c), '; C =', fmt(C), '(cost units)')

# moments by Gauss-Legendre quadrature
x, wq = np.polynomial.legendre.leggauss(200)
rq = (ra+rb)/2+(rb-ra)/2*x
Eq = [f(rq) for f in E]
p0 = wq*rq**2*np.exp(-Eq[0]/kT); p0 /= p0.sum()
av = lambda y: p0 @ y
var = lambda y: av(y*y)-av(y)**2
Yq = [Eq[0], Eq[1]-Eq[0], Eq[2]-Eq[1]]
V = np.array([var(y) for y in Yq]); V20 = var(Eq[2]-Eq[0]); VE2 = var(Eq[2]); QA = av(Eq[2])
alloc = lambda V, C: np.sqrt(V/C)*np.sqrt(V*C).sum()/eps**2
Ssum = lambda V, C: np.sqrt(np.asarray(V)*np.asarray(C)).sum()

def num_min(V, C):    # minimise cost*variance numerically, no formula used
    V, C = np.asarray(V), np.asarray(C)
    def fun(u):
        n = np.exp(np.r_[0, u]); return np.log((V/n).sum())+np.log((C*n).sum())
    o = minimize(fun, np.zeros(len(V)-1), method='Nelder-Mead',
                 options={'xatol': 1e-9, 'fatol': 1e-14, 'maxiter': 3000, 'maxfev': 3000})
    n = np.exp(np.r_[0, o.x])
    return n*(V/n).sum()/eps**2, np.exp(o.fun)/eps**2
for Vt, Ct in [(V, C)]+[(10**rng.uniform(-1, 2, 3), 10**rng.uniform(0, 3, 3)) for _ in range(8)]:
    n, K = num_min(Vt, Ct)
    assert np.allclose(n, alloc(Vt, Ct), rtol=1e-4) and abs(K*eps**2/Ssum(Vt, Ct)**2-1) < 1e-8
N = alloc(V, C); S = Ssum(V, C); f = np.sqrt(V*C)/S; Ni = np.ceil(N).astype(int)
print(f'rms width of r in p0 = {np.sqrt(var(rq)):.4f} A')
print('<Y_l>_0 =', fmt([av(y) for y in Yq], '%.3f'), 'meV')
print(f'<E2>_0 = {QA:.3f} meV = {QA*KJ:.4f} kJ/mol')
print('V_l =', fmt(V), f'meV^2; Var(E2-E0) = {V20:.4g}, Var(E2) = {VE2:.4g} meV^2')
print('sqrt(V C) =', fmt(np.sqrt(V*C)), f'; S = {S:.2f} meV cost^1/2')
print('N_l real =', fmt(N, '%.2f'), '; rounded up =', fmt(Ni, '%d'))
print('shares f_l =', fmt(f, '%.4f'))

def int_best(V, C, e2):   # exhaustive integer search
    n = np.sqrt(V/C)*Ssum(V, C)/e2
    n1, n2 = np.meshgrid(np.arange(1, 4*n[1]+3), np.arange(1, 4*n[2]+3))
    rest = e2-V[1]/n1-V[2]/n2; ok = rest > 1e-12
    best = (np.ceil(V[0]/rest[ok]-1e-9)*C[0]+n1[ok]*C[1]+n2[ok]*C[2]).min()
    lo, up = Ssum(V, C)**2/e2, np.ceil(n) @ C
    assert lo-1e-6 <= best <= up+1e-6 and up < lo+C.sum()
    return lo, best, up
print('cost: real optimum, integer optimum, rounded up =', fmt(int_best(V, C, eps**2), '%.0f'))
print('toy V=9,1,0.1 C=1,10,100 eps^2=0.2: same three =',
      fmt(int_best(np.array([9, 1, .1]), np.array([1., 10, 100]), 0.2), '%.1f'))
K3, K2, K1 = S**2/eps**2, Ssum([V[0], V20], [c[0], c[0]+c[2]])**2/eps**2, VE2*(c[0]+c[2])/eps**2
print(f'cost 1, 2, 3 levels = {K1:.0f} {K2:.0f} {K3:.0f}; gains K1/K2, K1/K3 = {K1/K2:.2f} {K1/K3:.2f}')
cb = brentq(lambda g: np.sqrt(V[1]*(c[0]+g))+np.sqrt(V[2]*(c[0]+g+c[2]))-np.sqrt(V20*(c[0]+c[2])), 0, c[2])
K2n = num_min([V[0], V20], [c[0], c[0]+c[2]])[1]
assert num_min(V, np.cumsum([c[0], .95*cb, c[2]]))[1] < K2n < num_min(V, np.cumsum([c[0], 1.05*cb, c[2]]))[1]
print(f'break-even GGA cost c1 = {cb:.1f} cost units')

def penalty(d):
    n = alloc(V*np.exp(d), C); return (V/n).sum()*(n @ C)/S**2
d = 0.05*np.array([1., -1, .5])
assert abs((penalty(d)-1)/((f @ d**2-(f @ d)**2)/4)-1) < 0.01
assert all(1-1e-12 <= penalty(rng.uniform(-1, 1, 3)) <= np.cosh(.5)**2 for _ in range(500))
print(f'penalty, V2 overrated x2 = {penalty(np.array([0, 0, np.log(2)])):.4f}; '
      f'bound for factor 2 = {np.cosh(np.log(2)/2)**2:.4f}')

# sampler of p0: r(z) with z standard normal, from the inverse CDF on a fine grid
rg = np.linspace(ra, rb, 8001)
cdf = cumulative_trapezoid(rg**2*np.exp(-E[0](rg)/kT), rg, initial=0); cdf /= cdf[-1]
zt = np.linspace(-9, 9, 18001); rt = np.interp(ndtr(zt), cdf, rg); drt = np.diff(rt)
def r_of_z(z):
    t = (np.clip(z, -8.99, 8.99)+9)*1000; i = t.astype(int)
    return rt[i]+(t-i)*drt[i]
draw = lambda R, n: r_of_z(rng.standard_normal((R, n)))
def level_mean(r, l, own):
    if l < 0: return 0.0
    e = E[l](r)
    if l == 0 or not own: return e.mean(1)
    w = np.exp(-(e-E[0](r))/kT); return (w*e).sum(1)/w.sum(1)
def replicas(N, own, R=800):
    out = np.zeros(R)
    for l, n in enumerate(N):
        step = max(1, 500000//n)
        for s in range(0, R, step):
            r = draw(min(step, R-s), n)
            out[s:s+step] += level_mean(r, l, own)-level_mean(r, l-1, own)
    return out
q = replicas(Ni, False); pv = (V/Ni).sum()
assert abs(q.mean()-QA) < 4*np.sqrt(pv/800) and abs(q.var()/pv-1) < 4*np.sqrt(2/800)
print(f'800 replicas: mean = {q.mean():.3f} meV, sd = {q.std():.3f}, predicted sd = {np.sqrt(pv):.3f} meV')

# nested batches
W = np.array([VE2-V20, V20-V[2], V[2]]); assert (W > 0).all()
nn = (40, 20, 10); r = draw(20000, 40); e = [g(r) for g in E]
q = e[0].mean(1)+(e[1]-e[0])[:, :20].mean(1)+(e[2]-e[1])[:, :10].mean(1)
assert abs(q.var()/(W/nn).sum()-1) < 0.05
print('nested W_l =', fmt(W), 'meV^2')
print(f'nested N=40,20,10: var MC = {q.var():.2f}, sum W/N = {(W/nn).sum():.2f}, sum V/N = {(V/nn).sum():.2f} meV^2')
Nn = alloc(W, c); assert Nn[0] > Nn[1] > Nn[2]
print('nested optimum N =', fmt(Nn, '%.1f'), f'; cost = {Ssum(W, c)**2/eps**2:.0f}')

# correlated chains: Hermite coefficients against simulated AR(1) chains
et = [g(rt) for g in E]; Yt = np.array([et[0], et[1]-et[0], et[2]-et[1]])
phi = np.exp(-zt**2/2)/np.sqrt(2*np.pi)*(zt[1]-zt[0])
h0, h1, a = np.ones_like(zt), zt.copy(), []
for n in range(1, 41):
    a.append(Yt @ (h1*phi)); h0, h1 = h1, (zt*h1-np.sqrt(n)*h0)/np.sqrt(n+1)
a2 = np.array(a)**2; order = np.arange(1, 41)[:, None]
assert np.allclose(a2.sum(0), V, rtol=0.01)
def gV(m, n=np.inf):
    s = rho**(order*m)
    fin = 0 if np.isinf(n) else 2*s*(1-s**n)/(n*(1-s)**2)
    return (a2*((1+s)/(1-s)-fin)).sum(0)
noise = rng.standard_normal((4000, 500)); drive = noise*np.sqrt(1-rho**2); drive[:, 0] = noise[:, 0]
r = r_of_z(lfilter([1], [1, -rho], drive, axis=1)); e = [g(r) for g in E]
Ys = [e[0], e[1]-e[0], e[2]-e[1]]
for m in (1, 10):
    emp = np.array([y[:, ::m].mean(1).var()*(500//m) for y in Ys])
    assert np.allclose(emp, gV(m, 500//m), rtol=0.11)
    print(f'rho = {rho}, stride {m}: g MC =', fmt(emp/V), '; finite-N formula =', fmt(gV(m, 500//m)/V))
print('fraction of V in Hermite order 1 =', fmt(a2[0]/V, '%.3f'), '; order 2 =', fmt(a2[1]/V, '%.3f'))
print('long-chain g, stride 1 =', fmt(gV(1)/V), f'; cost = {Ssum(gV(1), C)**2/eps**2:.0f}')
ms = np.arange(1, 201); gm = np.array([gV(m) for m in ms]); Cm = ms[:, None]*c[0]+(C-c[0])
k = (gm*Cm).argmin(0); gb, Cb = gm[k, range(3)], Cm[k, range(3)]
print('best strides =', fmt(ms[k], '%d'), '; g =', fmt(gb/V), '; C =', fmt(Cb))
print('N with best strides =', fmt(alloc(gb, Cb), '%.1f'), f'; cost = {Ssum(gb, Cb)**2/eps**2:.0f}')

# each level in its own Boltzmann ensemble, by reweighting samples of p0
w = [np.exp(-(e_-Eq[0])/kT) for e_ in Eq]; Z = [av(u) for u in w]; w = [u/z for u, z in zip(w, Z)]
mu = np.array([av(u*e_) for u, e_ in zip(w, Eq)])
psi = [u*(e_-m) for u, e_, m in zip(w, Eq, mu)]
b = np.array([av(u*p) for u, p in zip(w, psi)])
VB = np.array([var(psi[0]), var(psi[1]-psi[0]), var(psi[2]-psi[1])])
r = draw(10000, 200); mh = [level_mean(r, l, True) for l in range(3)]
emp = 200*np.array([mh[0].var(), (mh[1]-mh[0]).var(), (mh[2]-mh[1]).var()])
assert np.allclose(emp, VB, rtol=0.12)
e2 = E[2](r); zero_mean = (np.exp(-(e2-E[0](r))/kT)/Z[2]*(e2-mu[2])).mean(1)
res = mh[2]-mu[2]-zero_mean           # zero-mean control variate lowers the noise
assert abs(res.mean()+b[2]/200) < 4*res.std()/100+0.1*np.sqrt(var(psi[2])*var(w[2]))/200
print('mu_l =', fmt(mu, '%.3f'), f'meV; mu2 = {mu[2]*KJ:.4f} kJ/mol')
print(f'<E2>_0 - mu2 = {QA-mu[2]:.3f} meV')
print('Var w1, w2 =', fmt([var(w[1]), var(w[2])]), '; b1, b2 =', fmt(b[1:]), 'meV')
print('reweighted V^B =', fmt(VB), '; MC at N=200 =', fmt(emp), 'meV^2')
print(f'bias of mu2 at N=200: MC = {res.mean():.4f}, -b2/N = {-b[2]/200:.4f} meV')
NB = np.ceil(alloc(VB, C)).astype(int); pv = (VB/NB).sum()
bias = -b[1]/NB[1]-(b[2]-b[1])/NB[2]
q = replicas(NB, True)
assert abs(q.mean()-mu[2]-bias) < 4*np.sqrt(pv/800) and abs(q.var()/pv-1) < 4*np.sqrt(2/800)
K3B, K1B = Ssum(VB, C)**2/eps**2, var(psi[2])*(c[0]+c[2])/eps**2
K2B = Ssum([VB[0], var(psi[2]-psi[0])], [c[0], c[0]+c[2]])**2/eps**2
print('reweighted N =', fmt(NB, '%d'), f'; predicted bias = {bias:.4f} meV')
print(f'Var psi2 = {var(psi[2]):.4g}, Var(psi2-psi0) = {var(psi[2]-psi[0]):.4g} meV^2')
print(f'reweighted cost 1, 2, 3 levels = {K1B:.0f} {K2B:.0f} {K3B:.0f}; gain K1/K3 = {K1B/K3B:.2f}')
print(f'800 replicas: mean = {q.mean():.3f} meV, sd = {q.std():.3f}, predicted sd = {np.sqrt(pv):.3f} meV')
print('done: every assertion held')
```

Output:

```
T = 500 K, kT = 43.087 meV, r in [2.0, 4.0] A, eps = 1.0 meV
max off-node interpolation error = 0.0066 meV
Morse fit to RHF: D = 1912.8 meV, a = 0.6031 1/A, r0 = 2.8533 A
Morse fit rms residual = 1.08 meV
PBE: re = 2.7840 A, Emin = -14.940350 Ha, k = 1349.3 meV/A^2
PBE0: re = 2.7871 A, Emin = -14.949972 Ha, k = 1407.3 meV/A^2
model costs c = 1 100 1000 ; C = 1 101 1101 (cost units)
rms width of r in p0 = 0.1851 A
<Y_l>_0 = 23.139 3.666 1.058 meV
<E2>_0 = 27.863 meV = 2.6884 kJ/mol
V_l = 1070 195.4 3.495 meV^2; Var(E2-E0) = 207.9, Var(E2) = 1417 meV^2
sqrt(V C) = 32.71 140.5 62.04 ; S = 235.22 meV cost^1/2
N_l real = 7693.02 327.18 13.25 ; rounded up = 7694 328 14
shares f_l = 0.1390 0.5972 0.2637
cost: real optimum, integer optimum, rounded up = 55330 55339 56236
toy V=9,1,0.1 C=1,10,100 eps^2=0.2: same three = 434.7 454.0 490.0
cost 1, 2, 3 levels = 1418458 239062 55330; gains K1/K2, K1/K3 = 5.93 25.64
break-even GGA cost c1 = 731.8 cost units
penalty, V2 overrated x2 = 1.0236; bound for factor 2 = 1.1250
800 replicas: mean = 27.900 meV, sd = 1.011, predicted sd = 0.992 meV
nested W_l = 1209 204.4 3.495 meV^2
nested N=40,20,10: var MC = 40.45, sum W/N = 40.80, sum V/N = 36.86 meV^2
nested optimum N = 8236.8 338.7 14.0 ; cost = 56112
rho = 0.9, stride 1: g MC = 10.23 17.5 11.19 ; finite-N formula = 10.35 17.82 11.31
rho = 0.9, stride 10: g MC = 1.331 1.946 1.421 ; finite-N formula = 1.347 1.969 1.428
fraction of V in Hermite order 1 = 0.099 0.911 0.210 ; order 2 = 0.901 0.086 0.768
long-chain g, stride 1 = 10.47 18.15 11.45 ; cost = 835866
best strides = 1 31 39 ; g = 10.47 1.073 1.007 ; C = 1 131 1139
N with best strides = 35427.2 423.5 18.6 ; cost = 112112
mu_l = 23.139 23.526 23.299 meV; mu2 = 2.2480 kJ/mol
<E2>_0 - mu2 = 4.565 meV
Var w1, w2 = 0.162 0.1494 ; b1, b2 = 2.291 0.7643 meV
reweighted V^B = 1070 470.3 20.73 ; MC at N=200 = 1068 460.7 21.03 meV^2
bias of mu2 at N=200: MC = -0.0037, -b2/N = -0.0038 meV
reweighted N = 13139 867 56 ; predicted bias = 0.0246 meV
Var psi2 = 1309, Var(psi2-psi0) = 410.4 meV^2
reweighted cost 1, 2, 3 levels = 1310762 453822 161391; gain K1/K3 = 8.12
800 replicas: mean = 23.315 meV, sd = 0.983, predicted sd = 0.997 meV
done: every assertion held
```
